# Short-range scattering form factors in a rectangular hard-wall wire

## Question

A wire along $x$ has length $L_x$ and a rectangular cross section $0<y<W$, $0<z<H$ of area $A=WH$. Its walls are impenetrable. The effective-mass tensor is diagonal in these axes, so the states are products,

$$\psi_{nmk}=\phi_n(y)\,\phi_m(z)\,\frac{e^{ikx}}{\sqrt{L_x}},\qquad \phi_n(y)=\sqrt{\tfrac{2}{W}}\,\sin\frac{n\pi y}{W},$$

with $n=1,2,\dots$, and likewise $\phi_m(z)$ with $H$ in place of $W$. Electrons scatter from a weak random potential without spatial correlation, $\langle V(\mathbf r)V(\mathbf r')\rangle=K\,\delta(\mathbf r-\mathbf r')$, where $K$ is uniform over the section. Energies are in eV and lengths in nm, and $\hbar$ is kept.

**(a)** Show that the mean squared matrix element from $(n,m,k)$ to $(n',m',k')$ is $KF/L_x$, and express $F$ through the transverse states.

**(b)** Evaluate $F$ for every choice of quantum numbers.

**(c)** Show that bulk acoustic phonons lead to the same $F$. Find $K$ and the conditions.

**(d)** Derive the scattering rate into one subband and relate it to momentum relaxation.

**(e)** What becomes of the rate in a very wide wire?

**(f)** In a square wire with equal transverse masses, $(1,2)$ and $(2,1)$ are degenerate. Does the result of (b) hold for their even mixture?

**(g)** Apply the results to a silicon wire with $W=10$ nm, $H=6$ nm at 300 K, and judge the model.

## Model answers

### (a) The matrix element

Let $M=\int\psi^*_{n'm'k'}V\psi_{nmk}\,d^3r$. Averaging $|M|^2$ brings in $\langle V(\mathbf r)V(\mathbf r')\rangle$, whose delta function sets $\mathbf r'=\mathbf r$:

$$\langle|M|^2\rangle=K\int|\psi_{n'm'k'}|^2|\psi_{nmk}|^2\,d^3r .$$

The plane-wave phases have dropped out. Each state contributes $1/L_x$ to the density, and the $x$ integral returns one factor $L_x$. Hence

$$\langle|M|^2\rangle=\frac{K F}{L_x},\qquad F=\int_0^W\!\!dy\int_0^H\!\!dz\;\phi_n^2\,\phi_{n'}^2\,\phi_m^2\,\phi_{m'}^2 .$$

$F$ is an inverse area. It measures how far the two transverse densities overlap, and it depends on neither $k$ nor $k'$.

### (b) The three values

The integral factorizes, $F=J_yJ_z$. With $\sin^2a=\tfrac12(1-\cos2a)$,

$$J_y=\frac{4}{W^2}\int_0^W\!\sin^2\frac{n\pi y}{W}\sin^2\frac{n'\pi y}{W}\,dy
=\frac1{W^2}\int_0^W\!\Big(1-\cos\frac{2n\pi y}{W}\Big)\Big(1-\cos\frac{2n'\pi y}{W}\Big)dy .$$

The constant term gives $W$. Each single cosine runs over whole periods and gives zero. The remaining product is

$$\cos\frac{2n\pi y}{W}\cos\frac{2n'\pi y}{W}=\frac12\Big[\cos\frac{2(n-n')\pi y}{W}+\cos\frac{2(n+n')\pi y}{W}\Big].$$

Its second term integrates to zero. Its first does too, unless $n=n'$, when it gives $W/2$. Therefore $J_y=(1+\tfrac12\delta_{nn'})/W$, and by the same steps $J_z=(1+\tfrac12\delta_{mm'})/H$:

$$F=\frac{(1+\frac12\delta_{nn'})(1+\frac12\delta_{mm'})}{A}=\frac1A\times
\begin{cases}9/4 & \text{neither number changes}\\ 3/2 & \text{exactly one changes}\\ 1 & \text{both change.}\end{cases}$$

When a number is unchanged, the maxima of the two densities coincide and the overlap exceeds that of uniform densities by one half. When it changes, the density ripples are orthogonal and the overlap equals the uniform value, whatever the size of the change. Numerical quadrature of the definition gives $FA=1.500000$ for $(3,2)\to(3,7)$, for example. The masses do not enter $F$; they set the energies.

### (c) Acoustic phonons

For a deformation potential $D\,\nabla\!\cdot\mathbf u$ in a crystal of volume $\Omega$, density $\rho$ and sound velocity $v$, a mode of wavevector $\mathbf q$ contributes the squared coupling

$$\frac{D^2\hbar q}{2\rho v\Omega}\,N_q\ \text{(absorption)},\qquad \frac{D^2\hbar q}{2\rho v\Omega}\,(N_q+1)\ \text{(emission)}.$$

If $\hbar vq\ll k_BT$, both $N_q$ and $N_q+1$ are close to $k_BT/\hbar vq$. Each process then contributes $D^2k_BT/(2\rho v^2\Omega)$, independent of $q$. If the phonon energy is also negligible in energy conservation, the two may be added:

$$\frac{K}{\Omega},\qquad K=\frac{D^2k_BT}{\rho v^2}.$$

Momentum conservation along the wire fixes $q_x$. The sum over $q_y$ and $q_z$ becomes an integral, which Parseval's theorem evaluates for each direction:

$$\int_{-\infty}^{\infty}\frac{dq_y}{2\pi}\Big|\int_0^W\!\phi_{n'}\phi_n e^{iq_yy}dy\Big|^2=\int_0^W\phi_{n'}^2\phi_n^2\,dy=J_y .$$

The total is again $KJ_yJ_z/L_x=KF/L_x$. The conditions are bulk-like phonons, a coupling $D$ and a velocity $v$ that do not depend on the direction of $\mathbf q$, classical occupation and nearly elastic scattering.

### (d) The rate

In Fermi's golden rule, $1/\tau=(2\pi/\hbar)\sum_{k'}(KF/L_x)\,\delta(E-E')$, where $E'$ is the final energy. Short-range potential scattering keeps the spin, so one spin is counted. The values of $k'$ are spaced by $2\pi/L_x$ and both signs contribute. With $\varepsilon=\hbar^2k'^2/2m_x$, the density of states per length is

$$g(\varepsilon)=\frac{2}{2\pi}\frac{dk'}{d\varepsilon}=\frac1\pi\frac{m_x}{\hbar^2k'}=\frac{1}{\pi\hbar}\sqrt{\frac{m_x}{2\varepsilon}},$$

and so, for a subband with edge $E_{n'm'}<E$,

$$\frac1\tau=\frac{2\pi}{\hbar}\,K\,F\,g(E-E_{n'm'}).$$

Forward and backward final states are equally likely, so the mean velocity after a collision is zero. Summed over final subbands, the scattering rate is therefore also the momentum relaxation rate. An ensemble of 3000 random potentials in a box 20 nm long illustrates the equality: for $(1,1)\to(1,1)$ it gives $FA=2.23\pm0.06$ forward and $2.21\pm0.04$ backward, against $9/4$.

The rate diverges at a subband edge. The golden rule fails there, once $E-E_{n'm'}$ is comparable to $\hbar/\tau$.

### (e) The wide wire

Take an isotropic mass and $E=\hbar^2k^2/2m$. Since $g$ is the energy derivative of $k_f/\pi$, with $k_f^2=k^2-(n'\pi/W)^2-(m'\pi/H)^2$, it is enough to study the weighted count $\sum_f F k_f/\pi$.

With all factors equal to $1/A$ and the sum replaced by an integral over a quarter disc,

$$\frac{1}{\pi A}\,\frac{A}{\pi^2}\,\frac14\int_{p<k}\!\sqrt{k^2-p^2}\,d^2p=\frac{1}{4\pi^3}\cdot\frac{2\pi k^3}{3}=\frac{k^3}{6\pi^2},$$

which is the bulk number of states per volume and spin. The rate, averaged over an energy window containing many subband edges, thus tends to the bulk rate.

The extra halves matter in the next order. A sum starting at 1 is $\sum_{n'\ge1}f(n')\approx\int_0^\infty f\,dn'-\tfrac12f(0)$. The enhanced term $n'=n$ adds $\tfrac12f(n)\approx\tfrac12f(0)$ when $n\pi/W\ll k$, which cancels the deficit. The same happens for $m'$.

Without the enhancement, a square wire of side $L$ lacks two half-lines:

$$2\cdot\frac12\cdot\frac{1}{\pi L^2}\cdot\frac L\pi\int_0^k\!\sqrt{k^2-p^2}\,dp=\frac{k^2}{4\pi L},$$

a fraction $3\pi/(2kL)$ of the bulk count. For $kL=600.3$ this is 0.00785. The explicit sum gives 0.99216 of the bulk value with all factors 1, and 0.99999 with the true factors for the initial subband $(3,5)$.

### (f) The square wire

Let $a=\phi_1(y)\phi_2(z)$, $b=\phi_2(y)\phi_1(z)$ and $\psi_\pm=(a\pm b)/\sqrt2$. From (b), in units of $1/A$, $\int a^4=\int b^4=9/4$ and $\int a^2b^2=1$. The integrals of $a^3b$ and $ab^3$ vanish, because $\phi_1$ is even and $\phi_2$ odd about the centre. Then

$$A\!\int\!\psi_+^4=\frac14\Big(\frac94+\frac94+6\Big)=\frac{21}8,\qquad
A\!\int\!\psi_+^2\psi_-^2=\frac{A}{4}\int(a^2-b^2)^2=\frac14\Big(\frac92-2\Big)=\frac58 .$$

So the three values do not hold for transitions within the pair of mixtures: they were derived for product states. The sum over the degenerate pair is $21/8+5/8=13/4=9/4+1$, the same as for an initial product state. The total rate into the pair is unchanged.

### (g) A silicon wire

Take a wire along [100] with (010) and (001) faces, so that the mass tensor of each valley is diagonal. The inputs of the calculation, chosen near typical values and not meant as precise data, are masses of 0.916 and 0.19 $m_e$, $D=9$ eV, $\rho=2330$ kg/m³ and $v=9000$ m/s, so $\rho v^2=1178$ eV/nm³. The lowest valley pair has its heavy mass along $z$, with the $(1,1)$ edge at 31.2 meV. The other two pairs start at 59.1 and 74.8 meV. With $k_BT=25.85$ meV,

$$K=\frac{9^2\times0.02585}{1178}=1.78\times10^{-3}\ \text{eV}^2\,\text{nm}^3 .$$

*Thermal electron.* With kinetic energy $k_BT$ in $(1,1)$, the total energy is 57.05 meV. The next edge of this valley pair, $(1,2)$, lies at 65.4 meV, so elastic scattering must stay in $(1,1)$; phonon absorption into $(1,2)$ is considered below. There $F=2.25/60=0.0375$ nm⁻² and $g=2.21$ (eV nm)⁻¹:

$$\frac\hbar\tau=2\pi\times1.778\times10^{-3}\times0.0375\times2.21=0.93\ \text{meV},$$

or $1/\tau=1.41\times10^{12}$ s⁻¹ and $\tau=0.71$ ps. Uniform densities would give $0.63\times10^{12}$ s⁻¹.

*Hot electron.* At a total energy of 150 meV, an electron in $(1,1)$ has five open channels:

| Final | $FA$ | $E-E_{n'm'}$ (meV) | Rate ($10^{12}$ s⁻¹) |
|---|---|---|---|
| (1,1) | 9/4 | 118.8 | 0.66 |
| (1,2) | 3/2 | 84.6 | 0.52 |
| (1,3) | 3/2 | 27.6 | 0.91 |
| (2,1) | 3/2 | 59.4 | 0.62 |
| (2,2) | 1 | 25.2 | 0.63 |

The total is $3.33\times10^{12}$ s⁻¹. The largest form factor does not give the largest rate, because $g$ falls as $(E-E_{n'm'})^{-1/2}$. Between $(1,3)$ and $(2,2)$, whose distances from the edge are similar, the form factors decide: $1.5\sqrt{25.2/27.6}=1.43$, the ratio of the two rates.

*Soft walls and gate fields.* The hard-wall, flat-bottomed potential fixes the transverse states and so bears directly on $F$. An oxide barrier of 3.1 eV with mass 0.5 $m_e$, treated separately in each direction and counting overlap inside the silicon, lowers $FA$ for $(1,1)\to(1,1)$ from 2.25 to 2.02, or by 10%. A one-sided gate field of 0.2 MV/cm along $z$ acts the other way. It drops 120 meV across the wire, against a spacing of 34 meV between $(1,1)$ and $(1,2)$, and squeezes the ground state. With hard walls, the $z$ factor rises from 1.5 to 1.98, which raises the thermal rate by 32% at fixed kinetic energy. The $1\to2$ factor falls from 1 to 0.89.

*Other scattering.* Three intervalley phonons were estimated with rough couplings: 62 meV at $11\times10^8$ eV/cm between opposite valleys, and 59 and 47 meV at $2\times10^8$ eV/cm between the other pairs. They add about $0.6\times10^{12}$ s⁻¹ for the thermal electron, 44% of its elastic acoustic rate. For the hot electron they add $6.5\times10^{12}$ s⁻¹ at exactly 150 meV. Some final energies there lie within 3 meV of a subband edge, so the figure is fragile: broadening the levels by a few meV gives 8 to $9\times10^{12}$ s⁻¹. Either way this is two to three times the acoustic rate, which is then the minor part. Wall roughness of 0.3 nm rms and 1.5 nm correlation length, acting through the shift of the subband edge alone, adds 8 to 9% to the thermal electron's elastic momentum relaxation rate. Roughness is correlated along the wire, so it favours forward scattering, and its total scattering rate is somewhat larger than this.

*Approximations within the acoustic rate.* At $q=2\pi/H$ the phonon energy is 6.2 meV. For the sum of absorption and emission, classical occupation is then accurate to 0.5%, and to about 2% for the larger $q$ in the hot electron's channels. The elastic approximation, however, is a serious limit for the thermal electron. Within $(1,1)$ it does little harm: the final density of states changes by about −10% for absorption and +15% for emission, which partly cancel. But the $(1,2)$ edge lies only 8.4 meV above the electron, and absorbing a phonon with $q$ above about 1.4 nm⁻¹ reaches it. Keeping the phonon energy in the golden rule adds roughly $0.7\times10^{12}$ s⁻¹ through this channel, about half the elastic rate. The value $1.41\times10^{12}$ s⁻¹ is therefore the elastic result, not the full acoustic rate at 300 K. For the hot electron the same correction is smaller: it raises the total acoustic rate by about 6%, and the rate into $(1,3)$ by about 13%. Nonparabolicity (0.5 eV⁻¹) raises the density of states in $(1,1)$, with the confinement energy included, by about 3% at the thermal kinetic energy and by 10% at the hot electron's 119 meV. The elastic acoustic broadenings, 0.9 and 2.2 meV, are well below the distances to the final subband edges, 25.9 meV and at least 25.2 meV. With intervalley scattering included, however, the hot electron's broadening is about 6 to 8 meV, a quarter to a third of the distance to the nearest edges, so its rates into $(1,3)$ and $(2,2)$ are less certain. Changes of the phonons themselves by the wire surfaces were not estimated.

*Direction of the phonons.* A single constant $D$ is itself an approximation in silicon. The coupling of a valley depends on the angle between $\mathbf q$ and the valley axis, and transverse phonons take part, so the equivalent potential is not strictly uncorrelated. With typical deformation potentials $\Xi_d=1.1$ eV and $\Xi_u=10.5$ eV and a transverse velocity of 5400 m/s, the thermal electron's elastic coupling is about 1.5 times its directional average for forward scattering and 0.9 times for backward scattering. The scattering rate then exceeds the momentum relaxation rate. For the hot electron the factors range from about 0.45 to 1.9, depending on channel and direction, so the individual rates in the table belong to the isotropic model.

These rates are not a mobility. In a dilute electron gas only 39% of the electrons occupy the lowest subband, so a mobility needs the other subbands and valleys as well. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Wire W = 10 nm, H = 6 nm, area = 60 nm^2, T = 300 K
quadrature (1, 1)->(1, 1): F*A = 2.250000, F = 0.03750 nm^-2
quadrature (1, 1)->(1, 2): F*A = 1.500000, F = 0.02500 nm^-2
quadrature (1, 1)->(2, 1): F*A = 1.500000, F = 0.02500 nm^-2
quadrature (1, 1)->(2, 2): F*A = 1.000000, F = 0.01667 nm^-2
quadrature (3, 2)->(3, 2): F*A = 2.250000, F = 0.03750 nm^-2
quadrature (3, 2)->(3, 7): F*A = 1.500000, F = 0.02500 nm^-2
quadrature (2, 3)->(3, 2): F*A = 1.000000, F = 0.01667 nm^-2
quadrature (4, 1)->(2, 1): F*A = 1.500000, F = 0.02500 nm^-2
phonon q-integral * W, 1-1, 1-2, 2-3: 1.50000 1.00000 1.00000
random potential (1,1)->(1, 1) forward: F*A = 2.232 +- 0.058
random potential (1,1)->(1, 1) backward: F*A = 2.209 +- 0.041
random potential (1,1)->(1, 2) forward: F*A = 1.456 +- 0.038
random potential (1,1)->(1, 2) backward: F*A = 1.500 +- 0.027
random potential (1,1)->(2, 2) forward: F*A = 0.983 +- 0.025
random potential (1,1)->(2, 2) backward: F*A = 0.992 +- 0.018
wide wire / bulk state count, with factors: 0.99999
wide wire / bulk state count, all factors 1: 0.99216
square-wire mixtures: same 2.6250, other 0.6250, sum 3.2500
masses 0.916, 0.19 m_e; D = 9.0 eV; rho = 2330 kg/m^3; v = 9000 m/s
kT = 25.85 meV; rho v^2 = 1178.0 eV/nm^3; K = 1.7777e-03 eV^2 nm^3
edges (1,1) of valley pairs z, y, x: 31.19 59.08 74.77 meV
thermal electron: E = 57.05 meV, g = 2.2105 /(eV nm)
next edge (1,2) = 65.40 meV
thermal acoustic rate = 1.4066e+12 1/s, time = 0.7109 ps
same with F = 1/A: 6.2517e+11 1/s
hot electron: E = 150 meV
  to (1, 1): F*A = 2.25, E-edge = 118.81 meV, rate = 6.5616e+11 1/s
  to (1, 2): F*A = 1.50, E-edge = 84.60 meV, rate = 5.1840e+11 1/s
  to (1, 3): F*A = 1.50, E-edge = 27.58 meV, rate = 9.0790e+11 1/s
  to (2, 1): F*A = 1.50, E-edge = 59.43 meV, rate = 6.1848e+11 1/s
  to (2, 2): F*A = 1.00, E-edge = 25.22 meV, rate = 6.3292e+11 1/s
hot acoustic rate, total = 3.3339e+12 1/s, time = 0.3000 ps
intervalley rate: thermal 6.134e+11, hot 6.489e+12 1/s
oxide step 3.1 eV: factors y 1.387, z 1.458, product 2.022
field 0.2 MV/cm along z: factor 1-1 1.978, 1-2 0.887
roughness 0.3 nm rms, 1.5 nm length: rate 1.222e+11 1/s
phonon energy at q = 2 pi/H: 6.20 meV; Bose/classical K = 1.0048
nonparabolic DOS factor (0.5/eV): thermal 1.019, hot 1.087
level broadening hbar/tau: thermal 0.926, hot 2.194 meV
share of dilute electrons in lowest subband = 0.389
```
